# Zero-wavevector form factors, rigid bulk shifts and band alignment in superlattices: a numerical check

```python
"""
Result under test: in a superposition of atomic pseudopotentials, the q = 0
form factor only shifts bulk bands, while the small nonzero q components of a
superlattice build the potential step that aligns the bands of its two layers.

Symbols: w(q) = atomic form factor / primitive-cell volume (eV);
q in units of 2 pi/a; a = lattice constant; n = cation planes per layer;
N = 2n planes per period; tail = small-q correction of Al, equal to its value
at q = 0 and vanishing for q >= 1.4, below the first bulk vector sqrt(3).
Offset = valence edge of GaAs minus valence edge of AlAs.
Model: local potential, no spin-orbit coupling, common lattice constant.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.interpolate import PchipInterpolator
from scipy.linalg import eigh, eigvalsh
from scipy.optimize import brentq
from scipy.special import erfc

A = 5.65                                             # angstrom
T0 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e20         # hbar^2/2m, eV angstrom^2
KIN = T0 * (2 * np.pi / A)**2                        # eV
Q_TAIL = 1.4
CUT = 14.0                                           # plane waves: |k+G|^2 <= CUT
NODES = [0, 3, 4, 8, 11, 12, 16]                     # q^2 of the model values
VALUES = {"Ga": [-3.0, -1.09, -0.75, 0.20, 0.48, 0.27, 0.0],
          "Al": [-3.0, -0.95, -0.61, 0.41, 0.61, 0.27, 0.0],
          "As": [-4.0, -2.04, -1.43, -0.07, 0.34, 0.27, 0.0]}
CURVES = {s: PchipInterpolator(NODES, v) for s, v in VALUES.items()}


def form_factor(atom, q2, tail):
    q2 = np.asarray(q2, float)
    w = np.where(q2 < 16, CURVES[atom](np.minimum(q2, 16)), 0.0)
    if atom == "Al":
        w = w + tail * np.clip(1 - q2 / Q_TAIL**2, 0, None)**3
    return w


def bulk_levels(cation, k=(0, 0, 0), cutoff=CUT, tail=0.0):
    """All levels of the primitive zincblende cell at wave vector k."""
    r = np.arange(-8, 9)
    g = np.array(np.meshgrid(r, r, r, indexing="ij")).reshape(3, -1).T
    parity = g % 2
    g = g[(parity[:, 0] == parity[:, 1]) & (parity[:, 1] == parity[:, 2])]
    kinetic = np.sum((g + np.array(k))**2, axis=1)
    g, kinetic = g[kinetic <= cutoff], kinetic[kinetic <= cutoff]
    d = g[:, None] - g[None]
    q2 = np.sum(d**2, axis=2)
    h = (form_factor(cation, q2, tail) + form_factor("As", q2, tail)
         * np.exp(-0.5j * np.pi * d.sum(axis=2)))
    return eigvalsh(h + np.diag(KIN * kinetic))


def potential_table(cations, hmax, mmax, tail):
    """Fourier components of a (001) stack, summed atom by atom."""
    N = len(cations)
    r = np.arange(-hmax, hmax + 1)
    h, k, m = np.meshgrid(r, r, np.arange(-mmax, mmax + 1), indexing="ij")
    qz = 2 * m / N
    q2 = h**2 + k**2 + qz**2
    w = {s: form_factor(s, q2, tail) for s in VALUES}
    anion = w["As"] * np.exp(-0.5j * np.pi * (h + k + qz))
    v = np.zeros(q2.shape, complex)
    for j, cation in enumerate(cations):
        v += np.exp(-1j * np.pi * j * (h + qz)) * (w[cation] + anion)
    return v / N


def supercell(cations, cutoff=CUT, tail=0.0):
    """Top valence level, lowest empty level, weight of top pair in first half."""
    N = len(cations)
    p = int(np.sqrt(cutoff))
    mz = int(np.sqrt(cutoff) * N / 2) + 1
    r = np.arange(-p, p + 1)
    g = np.array(np.meshgrid(r, r, np.arange(-mz, mz + 1),
                             indexing="ij")).reshape(3, -1).T
    kinetic = g[:, 0]**2 + g[:, 1]**2 + (2 * g[:, 2] / N)**2
    keep = ((g[:, 0] + g[:, 1]) % 2 == 0) & (kinetic <= cutoff)
    g, kinetic = g[keep], kinetic[keep]
    table = potential_table(cations, 2 * p, 2 * mz, tail)
    h, k, m = g.T
    ham = table[h[:, None] - h + 2 * p, k[:, None] - k + 2 * p,
                m[:, None] - m + 2 * mz]
    ham[np.diag_indices(len(g))] += KIN * kinetic
    e, c = eigh(ham, subset_by_index=[4 * N - 3, 4 * N], overwrite_a=True)
    u = (np.arange(20 * N) + 0.5) / 20 - 0.5         # height in plane spacings
    waves = np.exp(2j * np.pi * np.outer(np.arange(-mz, mz + 1), u) / N)
    density = np.zeros(len(u))
    for column in (1, 2):                            # heavy-hole pair
        coef = np.zeros((2 * p + 1, 2 * p + 1, 2 * mz + 1), complex)
        coef[h + p, k + p, m + mz] = c[:, column]
        density += np.sum(np.abs(coef.reshape(-1, 2 * mz + 1) @ waves)**2, axis=0)
    weight = density[u < N / 2 - 0.5].sum() / density.sum()
    return e[2], e[3], weight, len(g)


def envelope_level(depth, m_well, m_barrier, width):
    """Lowest level of a periodic square well, equal well and barrier widths."""
    def mismatch(e):
        kw = np.sqrt(m_well * e / T0)
        kb = np.sqrt(m_barrier * (depth - e) / T0)
        return (kw * np.tan(kw * width / 2) / m_well
                - kb * np.tanh(kb * width / 2) / m_barrier)
    top = min(depth, T0 * (np.pi / width)**2 / m_well)
    return brentq(mismatch, 1e-9, top * (1 - 1e-9))


def layers(n):
    return ["Ga"] * n + ["Al"] * n


print(f"lattice constant: {A:.2f} angstrom")
print("model values at q^2 =", NODES, "(2pi/a)^2")
for s, v in VALUES.items():
    print(f"  w of {s}: {v} eV")

# Bulk edges and masses
edge0, mass = {}, {}
for s in ("Ga", "Al"):
    gamma = bulk_levels(s)
    x = bulk_levels(s, (0, 0, 1))
    edge0[s] = gamma[3]
    dk = 0.05
    mass[s] = KIN * dk**2 / (gamma[3] - bulk_levels(s, (0, 0, dk))[3])
    assert gamma[4] > gamma[3] and mass[s] > 0
    print(f"{s}As: valence edge {gamma[3]:.3f} eV, gap at Gamma "
          f"{gamma[4]-gamma[3]:.3f} eV, Gamma-X gap {x[4]-gamma[3]:.3f} eV")
    print(f"{s}As heavy-hole mass along [001], finite-step estimate: {mass[s]:.3f} m0")
print(f"offset with tail = 0: {edge0['Ga']-edge0['Al']:.3f} eV")

# The bulk cannot see the small-q region
worst = 0.0
for k in [(0, 0, 0), (0, 0, 1), (0.5, 0.5, 0.5), (0.3, 0.1, 0.2)]:
    shift = bulk_levels("Al", k, tail=0.7) - bulk_levels("Al", k)
    worst = max(worst, np.max(np.abs(shift - 0.7)))
assert worst < 1e-9
print(f"bulk AlAs, tail 0.7 eV: largest departure from rigid shift {worst:.1e} eV")
pure = supercell(["Ga"] * 4)[0]
assert abs(pure - edge0["Ga"]) < 1e-8
print(f"pure GaAs supercell minus primitive cell, valence edge: "
      f"{abs(pure-edge0['Ga']):.1e} eV")

# Fourier components and potential step, main superlattice
n = 10
N = 2 * n
width = n * A / 2
offsets = (0.5, -0.5)
tails = [edge0["Ga"] - off - edge0["Al"] for off in offsets]
print(f"planes per layer: {n}, layer thickness: {width/10:.3f} nm")
print(f"smallest nonzero q: {2/N*2*np.pi/A:.4f} 1/angstrom, "
      f"first bulk vector: {np.sqrt(3)*2*np.pi/A:.4f} 1/angstrom")
pure_row = potential_table(["Ga"] * N, 0, N - 1, 0.0)[0, 0]
pure_small = np.max(np.abs(np.delete(pure_row, N - 1)))
assert pure_small < 1e-10
print(f"largest small-q component in pure GaAs: {pure_small:.1e} eV")

mmax = 2 * N
m = np.arange(-mmax, mmax + 1)
q = np.abs(2 * m / N)
for off, tail in zip(offsets, tails):
    row = potential_table(layers(n), 0, mmax, tail)[0, 0]
    ms = np.arange(1, N)
    qs2 = (2 * ms / N)**2
    dw = form_factor("Al", qs2, tail) - form_factor("Ga", qs2, tail)
    formula = np.abs(dw * np.sin(np.pi * ms * n / N) / (N * np.sin(np.pi * ms / N)))
    assert np.allclose(np.abs(row[mmax + ms]), formula, atol=1e-10)
    centre_a, centre_b = (n - 1) / 2, n + (n - 1) / 2
    terms = (row * np.sinc(q / 2) * (np.exp(2j * np.pi * m * centre_b / N)
                                     - np.exp(2j * np.pi * m * centre_a / N))).real
    first = terms[np.abs(m) == 1].sum()
    low = terms[(m != 0) & (q < Q_TAIL)].sum()
    high = terms[q >= Q_TAIL].sum()
    limit = float(form_factor("Al", 0, tail) - form_factor("Ga", 0, tail))
    assert abs(low + high - limit) < 5e-3 and abs(high) < 0.02
    print(f"wanted offset {off:+.1f} eV: tail {tail:+.4f} eV, "
          f"w_Al(0) {-3.0+tail:.4f} eV")
    print(f"  first component |V_1|: {abs(row[mmax+1]):.4f} eV, "
          f"its part of the step: {first:+.4f} eV")
    print(f"  step AlAs-GaAs from 0<q<1.4: {low:+.4f} eV, from q>=1.4: {high:+.4f} eV")
    print(f"  step from limit w(q->0): {limit:+.4f} eV")

# Alignment seen by the electrons of the superlattice
gaps = []
for off, tail in zip(offsets, tails):
    edge = {"Ga": edge0["Ga"], "Al": bulk_levels("Al", tail=tail)[3]}
    well, barrier = ("Ga", "Al") if off > 0 else ("Al", "Ga")
    top, empty, weight, size = supercell(layers(n), tail=tail)
    depth = edge[well] - edge[barrier]
    level = envelope_level(depth, mass[well], mass[barrier], width)
    found = edge[well] - top
    gaps.append(empty - top)
    assert abs(found - level) < 0.03                 # envelope: rough estimate
    assert (weight if off > 0 else 1 - weight) > 0.7
    print(f"offset {off:+.1f} eV: edges GaAs {edge['Ga']:.3f}, AlAs {edge['Al']:.3f} eV")
    print(f"  top valence level {top:.3f} eV, weight in GaAs {weight:.3f}")
    print(f"  depth below upper edge: supercell {found:.4f} eV, envelope {level:.4f} eV")
    print(f"  superlattice gap: {gaps[-1]:.3f} eV")
    if off > 0:
        decay = np.sqrt(T0 / (mass[barrier] * (depth - level)))
        main_depth = found
assert abs(gaps[0] - gaps[1]) > 0.1
print(f"plane waves in superlattice: {size}")

# Convergence with thickness and cutoff, offset +0.5 eV
tail = tails[0]
depths = [edge0["Ga"] - supercell(layers(i), tail=tail)[0] for i in (4, 6)]
depths.append(main_depth)
assert depths[0] > depths[1] > depths[2] > 0
print("depth below GaAs edge for n = 4, 6, 10: "
      + ", ".join(f"{d:.4f}" for d in depths) + " eV")
fine = bulk_levels("Ga", cutoff=22)[3] - supercell(layers(4), 22, tail)[0]
assert abs(fine - depths[0]) < 0.05
print(f"cutoffs: {CUT*KIN:.1f} and {22*KIN:.1f} eV; shift of n = 4 depth: "
      f"{fine-depths[0]:+.4f} eV")
conv = [bulk_levels("Ga", cutoff=c)[3] - bulk_levels("Al", cutoff=c, tail=tail)[3]
        for c in (CUT, 22, 42)]
assert abs(conv[2] - conv[0]) < 0.05
print(f"bulk offset at {CUT*KIN:.1f}, {22*KIN:.1f}, {42*KIN:.1f} eV cutoff: "
      + ", ".join(f"{c:.4f}" for c in conv) + " eV")

# Integral of a neutral atom's potential: point charge Z plus Gaussian cloud
Z, s = 3.0, 1.2                                      # charge, width in bohr
integral = quad(lambda r: -4*np.pi*Z*r*erfc(r/(np.sqrt(2)*s)), 0, 30)[0]
cloud = lambda r: Z * np.exp(-r*r/(2*s*s)) / (2*np.pi*s*s)**1.5
moment = quad(lambda r: 4*np.pi*r**4*cloud(r), 0, 30)[0]
assert abs(integral + 2*np.pi/3*moment) < 1e-6
print(f"neutral atom Z = {Z:.0f}, width {s} bohr: v(0) {integral:.4f}, "
      f"from second moment {-2*np.pi/3*moment:.4f} hartree bohr^3")

# Sizes of neglected effects (rough inputs; the mismatch shift depends on
# the value chosen for w(0) of As, which the bulk bands do not fix)
so_ga, so_al, mismatch, moved = 0.34, 0.28, 0.0014, 0.01
mean_al = float(form_factor("Al", 0, tail) + form_factor("As", 0, tail))
dipole = sc.e / sc.epsilon_0 * 1e10 * moved * (A / 4) / (A**2 / 2)
print(f"spin-orbit splittings (rough) {so_ga}, {so_al} eV: offset change "
      f"{(so_ga-so_al)/3:.3f} eV")
print(f"lattice mismatch (rough) {100*mismatch:.2f} %: mean potential change, "
      f"free AlAs {-3*mismatch*mean_al:+.3f} eV")
print(f"{moved} electron per interface cell moved {A/4:.2f} angstrom, unscreened: "
      f"{dipole:.3f} eV")
print(f"thermal energy at 300 K: {sc.k*300/sc.e:.4f} eV")
print(f"hole amplitude decay length in AlAs, envelope estimate: {decay/10:.3f} nm")
print("tests ok")
```

Running it gives:

```
lattice constant: 5.65 angstrom
model values at q^2 = [0, 3, 4, 8, 11, 12, 16] (2pi/a)^2
  w of Ga: [-3.0, -1.09, -0.75, 0.2, 0.48, 0.27, 0.0] eV
  w of Al: [-3.0, -0.95, -0.61, 0.41, 0.61, 0.27, 0.0] eV
  w of As: [-4.0, -2.04, -1.43, -0.07, 0.34, 0.27, 0.0] eV
GaAs: valence edge 1.847 eV, gap at Gamma 1.406 eV, Gamma-X gap 1.740 eV
GaAs heavy-hole mass along [001], finite-step estimate: 0.462 m0
AlAs: valence edge 1.580 eV, gap at Gamma 2.359 eV, Gamma-X gap 1.829 eV
AlAs heavy-hole mass along [001], finite-step estimate: 0.481 m0
offset with tail = 0: 0.266 eV
bulk AlAs, tail 0.7 eV: largest departure from rigid shift 1.2e-13 eV
pure GaAs supercell minus primitive cell, valence edge: 2.2e-14 eV
planes per layer: 10, layer thickness: 2.825 nm
smallest nonzero q: 0.1112 1/angstrom, first bulk vector: 1.9262 1/angstrom
largest small-q component in pure GaAs: 3.4e-15 eV
wanted offset +0.5 eV: tail -0.2338 eV, w_Al(0) -3.2338 eV
  first component |V_1|: 0.0733 eV, its part of the step: -0.2921 eV
  step AlAs-GaAs from 0<q<1.4: -0.2284 eV, from q>=1.4: -0.0031 eV
  step from limit w(q->0): -0.2338 eV
wanted offset -0.5 eV: tail +0.7662 eV, w_Al(0) -2.2338 eV
  first component |V_1|: 0.2414 eV, its part of the step: +0.9618 eV
  step AlAs-GaAs from 0<q<1.4: +0.7716 eV, from q>=1.4: -0.0031 eV
  step from limit w(q->0): +0.7662 eV
offset +0.5 eV: edges GaAs 1.847, AlAs 1.347 eV
  top valence level 1.773 eV, weight in GaAs 0.965
  depth below upper edge: supercell 0.0741 eV, envelope 0.0604 eV
  superlattice gap: 1.443 eV
offset -0.5 eV: edges GaAs 1.847, AlAs 2.347 eV
  top valence level 2.295 eV, weight in GaAs 0.032
  depth below upper edge: supercell 0.0513 eV, envelope 0.0595 eV
  superlattice gap: 1.267 eV
plane waves in superlattice: 1127
depth below GaAs edge for n = 4, 6, 10: 0.1925, 0.1416, 0.0741 eV
cutoffs: 66.0 and 103.7 eV; shift of n = 4 depth: +0.0068 eV
bulk offset at 66.0, 103.7, 197.9 eV cutoff: 0.5000, 0.5216, 0.5273 eV
neutral atom Z = 3, width 1.2 bohr: v(0) -27.1434, from second moment -27.1434 hartree bohr^3
spin-orbit splittings (rough) 0.34, 0.28 eV: offset change 0.020 eV
lattice mismatch (rough) 0.14 %: mean potential change, free AlAs +0.030 eV
0.01 electron per interface cell moved 1.41 angstrom, unscreened: 0.160 eV
thermal energy at 300 K: 0.0259 eV
hole amplitude decay length in AlAs, envelope estimate: 0.425 nm
tests ok
```
